Bound charge and electrons in a graded polar nitride layer

**The system**

A gallium nitride crystal is grown in the metal-polar direction, which is taken as the z axis. On top of it lies a layer of thickness L = 100 nm in which the aluminium content rises steadily from zero. The layer occupies 0 < z < L, and its upper face is the free surface.

P(z) denotes the z component of the polarisation that the crystal has at zero electric field. It contains the spontaneous part and the piezoelectric part due to strain. It is uniform in the plane of the layer, and P > 0 means that it points along +z. Across the layer P changes by ΔP = −0.01 C/m², linearly unless stated otherwise. Below the layer P is constant.

Use e = 1.602 × 10⁻¹⁹ C and ε₀ = 8.854 × 10⁻¹² F/m. The following are rough typical values, taken as uniform where they describe the material: relative permittivity 9, electron mass 0.2 free-electron masses, and ionised residual donors of density N_d = 1 × 10¹⁶ cm⁻³. The gap of GaN is 3.4 eV. The conduction-band edge rises by 0.2 eV across the layer because of the changing composition. Surface states hold the band edge 1.0 eV above the Fermi level at the surface. The temperature is 300 K, where kT/e = 0.0259 V.

**Part (a)**

Starting from neutral dipoles, derive the bound charge density in terms of P(z). Find the total bound charge per area of the layer, and say whether it depends on the shape of the profile.

**Answer (a)**

Divide the crystal into thin slabs parallel to the surface, each of thickness a and area A. Polarisation is dipole moment per volume, so a slab has the moment PAa. The same moment is produced by a charge +PA on its upper face and −PA on its lower face, since these charges are a distance a apart. Each slab is neutral.

Consider the plane where two slabs meet. The lower slab, with polarisation P(z), contributes +P(z)A. The upper slab, with polarisation P(z + a), contributes −P(z + a)A. The charge left on this plane is

A[P(z) − P(z + a)] ≈ −A a dP/dz.

There is one such plane for each slab volume Aa. Dividing by that volume gives the density averaged over a few slabs:

ρ = −dP/dz.

Neutral dipoles thus leave a net charge wherever their strength varies along their own direction. If P is positive and falls along z, the positive end of each dipole is not fully cancelled by the weaker negative end above it, and ρ is positive. If P is negative and falls, the dipoles point down and grow stronger upwards. The positive lower end of each dipole then outweighs the negative end beneath it, and ρ is again positive. Adding a constant to P leaves ρ unchanged, so the absolute value of P is not needed.

Integration over the layer gives the charge per area,

∫₀ᴸ ρ dz = −[P(L) − P(0)] = −ΔP.

This is the charge inside the layer. The free surface carries a further sheet of bound charge, because no slab lies above the last one to compensate its upper face. That sheet is not counted here. Together with the charge in surface states it lies outside the region treated below, and its effect enters through the given surface barrier.

The total inside the layer depends on the end values and not on the path between them. The local density does depend on the path. For a linear profile dP/dz = ΔP/L, and the density is uniform:

ρ = −ΔP/L.

The derivation assumes that P varies slowly over an atomic spacing. It describes the average charge, not the charge within one unit cell.

**Part (b)**

A growth report states that this layer carries bound charge equivalent to 6.2 × 10¹⁷ elementary charges per cm³. Verify the statement and give the sign of the charge. What happens if the same ΔP is spread over a different thickness, or if the profile is slightly curved?

**Answer (b)**

The charge density is

ρ = −(−0.01 C/m²)/(100 × 10⁻⁹ m) = 1.00 × 10⁵ C/m³.

Let N be the equivalent number of elementary charges per volume:

N = ρ/e = (1.00 × 10⁵)/(1.602 × 10⁻¹⁹) m⁻³ = 6.24 × 10²³ m⁻³.

One cubic metre contains 10⁶ cm³, so

N = 6.24 × 10¹⁷ cm⁻³.

This rounds to 6.2 × 10¹⁷ cm⁻³, and the statement is correct. The charge is positive because P falls along z. If P rose by the same amount, the density would have the same size and the opposite sign.

The charge per area, in elementary charges, is

NL = |ΔP|/e = 6.24 × 10¹² cm⁻².

This number does not contain L. At fixed ΔP, doubling the thickness halves N and leaves NL unchanged. In the opposite limit, L → 0, the volume density grows without bound while the charge per area stays finite. The result is the charge sheet of an abrupt interface.

For a curved profile, write s = z/L and

P = P(0) + ΔP[s + b s(s − 1)],

where b measures the curvature. The added term vanishes at s = 0 and s = 1, so ΔP is unchanged. Differentiation gives

dP/dz = (ΔP/L)[1 + b(2s − 1)],

and the local density is N[1 + b(2s − 1)]. With a rough value b = 0.1, the factor is 0.92 at z = 10 nm and 1.08 at z = 90 nm. The densities there are 5.74 × 10¹⁷ and 6.74 × 10¹⁷ cm⁻³. The figure 6.2 × 10¹⁷ cm⁻³ is then the mean over the layer.

**Part (c)**

Suppose first that the layer holds no mobile charge, that the residual donors are absent, and that the field below the layer is zero. Find the field at the top and the potential drop across the layer. Can the layer remain in this state in thermal equilibrium?

**Answer (c)**

The crystal also polarises in response to the field E. Let ε = 9ε₀ = 7.97 × 10⁻¹¹ F/m. The response is (ε − ε₀)E, and the electric displacement is

D = ε₀E + P + (ε − ε₀)E = εE + P.

Without free charge dD/dz = 0, hence

ε dE/dz = −dP/dz = ρ.

The density ρ therefore means the charge due to the zero-field polarisation. The response adds its own bound charge, −(ε − ε₀)dE/dz = −(1 − ε₀/ε)ρ. In the empty layer the two together make ρε₀/ε, one ninth of ρ. The statement in part (b) refers to ρ, and the response is accounted for by ε.

Integration from z = 0, where E = 0, gives E(z) = ρz/ε. At the top,

E(L) = ρL/ε = |ΔP|/ε = 0.01/(7.97 × 10⁻¹¹) V/m = 1.25 MV/cm.

Since E = −dφ/dz, the potential φ falls by

φ(0) − φ(L) = ∫₀ᴸ (ρz/ε) dz = ρL²/(2ε) = |ΔP|L/(2ε) = 6.27 V.

An electron has charge −e, so the fall of φ raises its energy by 6.27 eV from bottom to top. This applies to both bands, apart from the shifts caused by composition. At the bottom the valence-band edge lies 3.4 eV below the conduction-band edge. At the top the valence-band edge would lie

6.27 − 3.4 = 2.87 eV

above the conduction-band edge at the bottom, less any lowering of the valence band by composition. For the modest aluminium content considered here that lowering is well below 2.87 eV. Filled valence states at the top would then lie above empty conduction states at the bottom. No single Fermi level allows this, so the empty layer is not an equilibrium state. Mobile charge must enter, supplied for example by surface states or donors.

The field itself is below a rough breakdown field of 3 MV/cm. The argument against the empty layer is the potential drop, not breakdown.

**Part (d)**

Electrons are now present. Show what electron density a neutral interior must have, including the effect of the graded band edge. Does the permittivity reduce it?

**Answer (d)**

Let n(z) be the electron density. Inside the layer the fixed positive charge comes from the polarisation and the donors, with total density

N_t = N + N_d = 6.34 × 10¹⁷ cm⁻³.

Poisson's equation is

ε d²φ/dz² = −e(N_t − n).

Let u be the height of the conduction-band edge above the Fermi level, divided by e and so measured in volts. It has a part W(z) from composition and a part from the potential:

u = W − φ, with dW/dz = W' = 0.2 V/(100 nm) inside the layer.

Because W is linear there, d²W/dz² = 0, and therefore

ε d²u/dz² = e[N_t − n(u)].

At fixed temperature and mass, n depends on position through u alone, and it falls as u rises. One solution is a constant u = u₀ with n(u₀) = N_t. To see whether the layer approaches it, set u = u₀ + δ with δ small. Then n ≈ N_t − |dn/du|δ, and

d²δ/dz² = δ/λ², where λ² = ε/(e|dn/du|).

Away from the edges δ decays as exp(−distance/λ). If Boltzmann statistics are used for an estimate, n varies as exp[−u/(kT/e)], so |dn/du| = N_t/(kT/e) and

λ = √[ε(kT/e)/(eN_t)] ≈ 4.5 nm.

This is short beside the layer. The surface barrier also empties a region, whose width is found in part (e) to be 38.5 nm. Together they still leave room for an interior with

n = N_t = N + N_d.

The permittivity enters the distance over which neutrality is reached. It does not divide the density. In the interior the field is uniform, so the dielectric response has no gradient there and adds no bound charge.

A constant u also means φ' = W'. The electrons set up a uniform field that cancels the slope of the band edge due to composition. The linear grading therefore leaves the interior density unchanged.

The nonlinear Poisson equation was also solved numerically with Fermi–Dirac statistics for a parabolic band. The method was Newton iteration on a grid of spacing 0.25 nm. The calculation included 300 nm of GaN below the layer, zero field at its lower end and the stated barrier at the surface. At z = 30 nm it gives n = 6.33 × 10¹⁷ cm⁻³, which is 0.2 per cent below N_t.

**Part (e)**

The surface barrier repels electrons. Define the depletion width w by setting N_t w equal to the number of electrons missing per area near the surface. Derive w with its leading thermal correction, and evaluate it. At fixed ΔP, how thin must the layer be for the depleted region to fill it?

**Answer (e)**

Start at a point in the interior, where u = u₀ and du/dz = 0, and go up to the surface, where u = u_s. Multiply the equation for u by du/dz:

ε (du/dz)(d²u/dz²) = e[N_t − n(u)] du/dz.

The left side is the derivative of (ε/2)(du/dz)². Integration gives

(ε/2)(u_s')² = eN_t V − e ∫ n du, with V = u_s − u₀,

where u_s' is the slope at the surface and the integral runs from u₀ to u_s. For the thermal correction use the Boltzmann form n = N_t exp[−(u − u₀)/(kT/e)]. The integral is

∫ n du = N_t (kT/e)[1 − exp(−eV/kT)] ≈ N_t kT/e,

because V is many times kT/e. Hence

(ε/2)(u_s')² = eN_t(V − kT/e).

A second relation follows from integrating Poisson's equation once over z:

εu_s' = e ∫ (N_t − n) dz = eN_t w.

Insert u_s' = eN_t w/ε into the previous equation:

e²N_t²w²/(2ε) = eN_t(V − kT/e),

w = √[2ε(V − kT/e)/(eN_t)].

The thermal term appears because the electron density does not stop abruptly: its tail reaches into the barrier.

To find V we need u₀. The effective density of states is N_c = 2(2πmkT/h²)^(3/2) = 2.24 × 10¹⁸ cm⁻³, where m is the electron mass in the crystal. Boltzmann statistics place the Fermi level below the band edge by

kT ln(N_c/N_t) = 32.7 meV.

Numerical inversion of the Fermi–Dirac integral gives 30.1 meV. Boltzmann statistics are thus slightly in error, but the difference is small beside the barrier. With u₀ = 0.030 V,

V = 1.000 − 0.030 = 0.970 V, and V − kT/e = 0.944 V.

Using eN_t = 1.016 × 10⁵ C/m³,

w = √[2 × 7.97 × 10⁻¹¹ × 0.944/(1.016 × 10⁵)] m = 38.5 nm.

More than a third of the layer is depleted. The bound charge remains there, but no equal density of electrons accompanies it.

For the thickness limit, neglect N_d and hold V − kT/e at 0.944 V. Then eN_t ≈ |ΔP|/L, and

w² = L₀L, where L₀ = 2ε(V − kT/e)/|ΔP| ≈ 15 nm.

The depleted share is w/L = √(L₀/L). It reaches one at L = L₀, so in this estimate the depleted region fills a layer of about 15 nm. A thicker layer with the same ΔP has a smaller bound density but a smaller depleted share. Near L₀ the derivation loses its starting point, the flat interior, and 15 nm is an order of size rather than a sharp threshold. The neutral interior is lost well before this. With ΔP, the barrier and the total band rise held fixed, the nonlinear Poisson equation gives a peak electron density of about 0.90 N_t at L = 40 nm, 0.77 N_t at 30 nm and 0.46 N_t at 20 nm, because the edges of the electron distribution are several screening lengths wide. Near L₀ the layer is almost empty: the electrons it supplies amount to about 9 per cent of the bound charge per area at 15 nm and 2 per cent at 12 nm.

**Part (f)**

Find the number G of electrons per area in the whole structure, in excess of those that balance the residual donors. Include the effect of the graded band edge at z = 0. What density would be inferred by dividing G by L?

**Answer (f)**

Apply Gauss's law from deep in the GaN, where the field is zero, to just inside the surface. The donors cancel against the background electrons in the definition of G, so the net charge per area is e(NL − G). It equals εE(L). Since φ = W − u,

E(L) = −φ'(L) = u_s' − W'.

Therefore

e(NL − G) = εu_s' − εW' = eN_t w − εW',

G = NL − N_t w + εW'/e.

The last term has a definite location. In the interior u is constant and E = −W'. Gauss's law between the deep GaN and the interior gives a net charge −εW' per area, which means εW'/e additional electrons around the lower edge. They create the field that flattens the band edge. This is a net figure: about 2.7 × 10¹¹ cm⁻² spill into the GaN below z = 0, and a smaller deficit just above z = 0 offsets part of them. The net number is

εW'/e = (7.97 × 10⁻¹¹ × 2.0 × 10⁶)/(1.602 × 10⁻¹⁹) m⁻² = 9.95 × 10¹⁰ cm⁻².

The numerical solution gives 9.96 × 10¹⁰ cm⁻². The total, in units of 10¹² cm⁻², is

G = 6.24 − 2.44 + 0.10 = 3.90.

The numerical solution also gives 3.90 × 10¹² cm⁻². The electrons gathered are 62.5 per cent of the bound charge per area.

Division by 100 nm gives an apparent mean density of 3.9 × 10¹⁷ cm⁻³. It is only apparent: the electrons are not spread evenly over the layer, and some of those counted in G lie just below it. The value does not contradict the bound density of 6.2 × 10¹⁷ cm⁻³: the two differ mainly because the surface region is depleted. A comparison between an electron count and the polarisation must allow for this region.

**Part (g)**

How do these numbers stand beside a real graded AlGaN layer? Estimate the influence of strain relaxation, higher temperature, electron mass and tunnelling.

**Answer (g)**

The example corresponds roughly to metal-polar GaN graded to AlGaN with about 15 per cent aluminium, a structure used to obtain electrons without adding donors to match. Of the changes computed here, the loss of strain has the largest effect. If the layer relaxes, the piezoelectric part of ΔP is lost. Taking that part as roughly one half, the bound density falls to 3.1 × 10¹⁷ cm⁻³. With barrier and band grading held fixed, the numerical solution then gives G = 1.50 × 10¹² cm⁻², a fall of 62 per cent. The fall exceeds one half because a smaller fixed charge density needs a wider depletion region to support the same barrier. Partial relaxation would lie between these cases.

The effects of temperature and mass on G are smaller for these parameters. Raising the temperature to 500 K, with the barrier and all material values fixed, increases G by 2.4 per cent. The interior density stays close to N_t because the polarisation charge and the ionised donors are taken as independent of temperature. Raising the mass by 10 per cent, as a measure of its anisotropy, increases G by 0.13 per cent.

For tunnelling from the interior to the surface at the energy of the interior band edge, the semiclassical probability is exp(−S), with

S = (2/ħ) ∫ √[2me(u − u₀)] dz.

The numerical band profile gives S ≈ 98. The Boltzmann exponent for reaching the top of the barrier is V/(kT/e) = 37.5. Tunnelling at the band edge is therefore much weaker than the thermal factor. This comparison does not cover electrons that are first raised part of the way and then tunnel. In a barrier as thin as this one, they can carry more current than the electrons that pass over the top. The comparison therefore does not show that tunnelling is negligible.

The electron calculation omits quantum confinement, random alloy fluctuations and holes. It also takes every residual donor as ionised. In the neutral interior some donors would hold their electrons, which can lower the density there by at most N_d, or 1.6 per cent. A different surface barrier or permittivity would change w and G, but not the bound charge density ρ of the zero-field polarisation. A barrier of 0.6 or 1.5 eV changes G by about +15 or −15 per cent. A relative permittivity of 10.4, a value often given for GaN along the growth axis, lowers G by about 4 per cent. For a real layer G is therefore known to fewer digits than the model gives. The value 6.2 × 10¹⁷ cm⁻³ follows from ΔP and L alone. It equals the density of mobile electrons to the extent that the region is neutral, a source of electrons exists, and the charge held by donors, acceptors and traps is small beside the bound charge.
